\section*{Far-infrared absorption of a parabolic quantum dot: centre-of-mass motion alone}

\section{Two electrons}

Put two electrons of mass $m$ and charge $-e$ in a plane, in the potential $\tfrac12 m\omega_0^2r^2$. Let $\mathbf F$ be the force of electron 2 on electron 1. If the repulsion depends on $\mathbf r_1-\mathbf r_2$ alone, the force on electron 2 is $-\mathbf F$. In a light field $\mathbf E(t)$ that has the same value at both electrons,
\begin{align}
m\ddot{\mathbf r}_1&=-m\omega_0^2\mathbf r_1+\mathbf F-e\mathbf E,\\
m\ddot{\mathbf r}_2&=-m\omega_0^2\mathbf r_2-\mathbf F-e\mathbf E .
\end{align}
These hold classically and as Heisenberg equations for the operators. Half the sum and the difference are, with $\mathbf R=(\mathbf r_1+\mathbf r_2)/2$ and $\mathbf s=\mathbf r_1-\mathbf r_2$,
\begin{align}
m\ddot{\mathbf R}&=-m\omega_0^2\mathbf R-e\mathbf E, \label{cm2}\\
m\ddot{\mathbf s}&=-m\omega_0^2\mathbf s+2\mathbf F .
\end{align}
The light appears in the first equation and the repulsion in the second, and neither equation contains the other's variable. The light drives the centre of the pair alone, and this centre resonates at $\omega_0$, the frequency of one electron.

One quantity does count the electrons. The field does work at the rate $-e\mathbf E\cdot(\dot{\mathbf r}_1+\dot{\mathbf r}_2)=-2e\mathbf E\cdot\dot{\mathbf R}$, twice that for one electron with the same motion. So the claim that absorption does not reveal the electron number needs a restriction: the position of the line does not reveal it, but the absolute amount of absorption does. The interaction is hidden from both.

\section{Separating the Hamiltonian}

For $N$ electrons take
\begin{equation}
H=\sum_i\left(\frac{\mathbf p_i^2}{2m}+\frac{m\omega_0^2}{2}\mathbf r_i^2\right)+\sum_{i<j}V(\mathbf r_i-\mathbf r_j).
\end{equation}
The mass is constant, and there is no magnetic field, no spin-orbit coupling and no neighbouring dot. When different $N$ are compared, $\omega_0$ is held fixed. Define
\begin{equation}
\mathbf R=\frac1N\sum_i\mathbf r_i,\quad \mathbf P=\sum_i\mathbf p_i,\quad
\mathbf s_i=\mathbf r_i-\mathbf R,\quad \mathbf q_i=\mathbf p_i-\frac{\mathbf P}{N}.
\end{equation}
By construction $\sum_i\mathbf s_i=\sum_i\mathbf q_i=0$, so the cross terms vanish when the squares are expanded:
\begin{align}
\sum_i\mathbf p_i^2&=\frac{\mathbf P^2}{N}+\frac{2}{N}\mathbf P\cdot\sum_i\mathbf q_i+\sum_i\mathbf q_i^2=\frac{\mathbf P^2}{N}+\sum_i\mathbf q_i^2,\\
\sum_i\mathbf r_i^2&=N\mathbf R^2+2\mathbf R\cdot\sum_i\mathbf s_i+\sum_i\mathbf s_i^2=N\mathbf R^2+\sum_i\mathbf s_i^2 .
\end{align}
Since $\mathbf r_i-\mathbf r_j=\mathbf s_i-\mathbf s_j$, the interaction contains relative coordinates alone. Therefore
\begin{align}
H&=H_{\rm cm}+H_{\rm rel},\qquad
H_{\rm cm}=\frac{\mathbf P^2}{2Nm}+\frac{Nm\omega_0^2}{2}\mathbf R^2,\\
H_{\rm rel}&=\sum_i\left(\frac{\mathbf q_i^2}{2m}+\frac{m\omega_0^2}{2}\mathbf s_i^2\right)+\sum_{i<j}V(\mathbf s_i-\mathbf s_j).
\end{align}

The two parts must also commute. For one Cartesian component, $[X,P_x]=i\hbar$ and $[X,p_{ix}]=i\hbar/N$, so
\begin{equation}
[X,q_{ix}]=\frac{i\hbar}{N}-\frac{i\hbar}{N}=0,\qquad [s_{ix},P_x]=i\hbar-i\hbar=0 .
\end{equation}
The remaining pairs commute trivially, so $[H_{\rm cm},H_{\rm rel}]=0$. Antisymmetry does not spoil this: $\mathbf R$ is unchanged when two electrons are exchanged, so the Pauli principle restricts the relative and spin part of the state.

The potential energy of the charges in a uniform field is
\begin{equation}
H'(t)=e\mathbf E(t)\cdot\sum_i\mathbf r_i=Ne\,\mathbf E(t)\cdot\mathbf R .
\end{equation}
No relative coordinate is present. This is the whole coupling of long-wavelength light to the dot.

A real dot also has a vertical confinement $\sum_iW(z_i)$. It commutes with the in-plane components of $\mathbf R$ and $\mathbf P$, so the in-plane result survives a finite thickness.

\section{The contribution of the confinement: line position}

The centre of mass is an oscillator of mass $Nm$ and spring constant $Nm\omega_0^2$. Both grow as $N$, and their ratio does not. Let $l=\sqrt{\hbar/(m\omega_0)}$ and
\begin{equation}
A_x=\sqrt{\frac{Nm\omega_0}{2\hbar}}\left(X+\frac{iP_x}{Nm\omega_0}\right),\qquad [A_x,A_x^\dagger]=1 .
\end{equation}
Then $H_{\rm cm}=\hbar\omega_0(A_x^\dagger A_x+A_y^\dagger A_y+1)$. Because $A_x^\dagger$ commutes with $H_{\rm rel}$,
\begin{equation}
[H,A_x^\dagger]=\hbar\omega_0A_x^\dagger . \label{ladder}
\end{equation}
Adding $A_x$ and $A_x^\dagger$ and solving for $X$ gives
\begin{equation}
\sum_ix_i=NX=N\sqrt{\frac{\hbar}{2Nm\omega_0}}\,(A_x+A_x^\dagger)=l\sqrt{\frac N2}\,(A_x+A_x^\dagger). \label{dip}
\end{equation}
If $H|\Psi\rangle=E|\Psi\rangle$, equation (\ref{ladder}) gives $HA_x^\dagger|\Psi\rangle=(E+\hbar\omega_0)A_x^\dagger|\Psi\rangle$. Its adjoint shows that $A_x|\Psi\rangle$ has energy $E-\hbar\omega_0$ or vanishes. The dipole thus changes the energy by one quantum $\hbar\omega_0$, from any initial eigenstate and for any $V$ of the assumed form.

\section{The contribution of the electron number: line strength}

For the ground state $|g\rangle$, $A_x|g\rangle=0$, since otherwise a lower energy would exist. Equation (\ref{dip}) then gives a single final state, $A_x^\dagger|g\rangle$, with
\begin{equation}
|\langle f|\textstyle\sum_ix_i|g\rangle|^2=\frac{Nl^2}{2}=\frac{N\hbar}{2m\omega_0}. \label{strength}
\end{equation}
For the circular combination $\sum_i(x_i+iy_i)$ the $x$ and $y$ parts add to a strength $Nl^2$.

Let the field be $E_0\cos\omega t$ along $x$. The part that drives absorption has amplitude $eE_0/2$, and the golden rule gives the absorbed power
\begin{equation}
\mathcal P=\hbar\omega\,\frac{2\pi}{\hbar}\,\frac{e^2E_0^2}{4}\,\frac{N\hbar}{2m\omega_0}\,\delta(\hbar\omega-\hbar\omega_0).
\end{equation}
Divide by the intensity $\tfrac12\varepsilon_0ncE_0^2$ in a uniform medium of refractive index $n$, and integrate over photon energy:
\begin{equation}
\int\sigma\,d(\hbar\omega)=\frac{\pi\hbar Ne^2}{2m\varepsilon_0nc}. \label{area}
\end{equation}
The interaction and $\omega_0$ have both dropped out; $N$ has not.

A warm dot gives the same area. From a centre-of-mass level with $\nu$ quanta along $x$, absorption has the factor $\nu+1$ and stimulated emission the factor $\nu$. The net factor is $1$ for every $\nu$.

The width of the line does not change the area either, if damping can be described by a constant rate $\gamma$. The $N$-electron form of equation (\ref{cm2}) is then
\begin{equation}
\ddot X+\gamma\dot X+\omega_0^2X=-\frac{eE_0}{m}\cos\omega t .
\end{equation}
Its steady solution absorbs the mean power
\begin{equation}
\mathcal P=\frac{Ne^2E_0^2}{2m}f(\omega),\qquad f=\frac{\gamma\omega^2}{(\omega_0^2-\omega^2)^2+\gamma^2\omega^2}=\frac{\gamma}{u^2+\gamma^2},
\end{equation}
with $u=\omega-\omega_0^2/\omega$. The substitution $\omega\to\omega_0^2/\omega$ sends $u$ to $-u$ and leaves $f$ unchanged, so $\int f\,d\omega=\int f\,(\omega_0^2/\omega^2)\,d\omega$. Taking half the sum of the two forms, and using $du=(1+\omega_0^2/\omega^2)d\omega$,
\begin{equation}
\int_0^\infty f\,d\omega=\frac12\int_{-\infty}^{\infty}\frac{\gamma\,du}{u^2+\gamma^2}=\frac\pi2 .
\end{equation}
Division by the intensity and multiplication by $\hbar$ reproduce equation (\ref{area}).

\section{The contribution of the interaction: everything but the line}

Take round values roughly typical of a gate-defined GaAs dot: $m=0.067\,m_e$, relative permittivity $12.9$ and $\hbar\omega_0=4$ meV. The line lies at $0.967$ THz, a vacuum wavelength of $310\,\mu$m, and $l=16.86$ nm. Two electrons at distance $l$ repel with $6.62$ meV, which is $6.62/4.00=1.66$ quanta. The interaction is strong here, so its absence from the spectrum is not a matter of smallness.

The energies below come from diagonalizing the full Hamiltonian with two-dimensional Coulomb repulsion, in antisymmetrized products of one-electron orbitals. The centre of mass is not separated beforehand. The layer is taken to have no thickness. In a hard-walled layer $20$ nm thick the repulsion is weaker: the in-plane energy of two electrons falls from $13.96$ to about $13.7$ meV, and the gap to their lowest triplet rises from $1.87$ to about $2.1$ meV. The lowest state was sought among total angular momenta $L=0,1,2$ (in units of $\hbar$). The last column is the integrated cross-section.

\begin{center}
\begin{tabular}{ccccc}
$N$ & energy & rms radius & line & area\\
 & meV & nm & meV & nm$^2$\,meV\\ \hline
1 & 4.0 & 16.9 & 4.000 & 45.6\\
2 & 14.0 & 20.5 & 4.000 & 91.2\\
3 & 30 & 24.2 & 4.000 & 136.8\\
4 & 50 & 26.6 & 4.000 & 182.4
\end{tabular}
\end{center}

Without repulsion two electrons would fill the lowest orbital, of energy $\hbar\omega_0$, and the next two would enter the shell at $2\hbar\omega_0$. The energies would be $4$, $8$, $16$ and $24$ meV. Repulsion therefore supplies about $6$, $14$ and $26$ meV for $N=2,3,4$. Adding the fourth electron costs $20$ meV. An experiment that measures addition energies sees both $N$ and the repulsion; the position of the dipole line depends on neither.

The basis is limited by the total number of oscillator quanta. Two quanta fewer raise the $N=4$ energy from $50.3$ to $50.6$ meV, so its decimals are not settled. Oscillator orbitals describe the cusp of the wave function, where two electrons meet, only slowly. For $N=2$ the converged energy is $13.96$ meV and the converged radius $20.4$ nm, so the last digit of the tabulated radius is off by one. Larger bases bring $N=3$ to about $30.3$ meV and $24.1$ nm, and $N=4$ to below $50.2$ meV and about $26.5$ nm, so these two radii are also about $0.1$ nm too large, and the energies are given in whole meV. The dipole line does not suffer from this, because the final states were allowed one quantum more than the initial ones. The operator $A^\dagger$ adds one quantum and leaves the truncated relative state as it was. In the test, for each $N$ at full and at half interaction strength, the strength $Nl^2$ of $\sum_i(x_i+iy_i)$ lay within $10^{-7}\hbar\omega_0$ of the predicted line, and less than $10^{-7}$ of it lay elsewhere.

The area follows by hand. With the fine-structure constant $\alpha_{\rm f}=e^2/(4\pi\varepsilon_0\hbar c)\approx1/137$, equation (\ref{area}) for one electron becomes $2\pi^2\alpha_{\rm f}\hbar^2/(mn)$. Here $\hbar^2/m=\hbar\omega_0l^2=4.00\times16.86^2=1137$ nm$^2$\,meV and $n=\sqrt{12.9}=3.59$, so
\begin{equation}
\frac{2\pi^2}{137}\times\frac{1137}{3.59}\approx45.6\ {\rm nm^2\,meV}.
\end{equation}
Four electrons give four times this.

Temperature brings in excited relative states. For $N=2$ the lowest triplet lies, in this basis, about $1.8$ meV above the ground state (the converged gap is $1.87$ meV), and at $4$ K the thermal energy is $0.345$ meV. The triplet has three spin states and two senses of rotation, so its population relative to the ground state is $6\,e^{-1.8/0.345}\approx0.03$. Its dipole line was tested too and lies at the same $4$ meV.

\section{What a non-parabolic wall adds}

Now let three assumptions fail in turn: the parabola, the constant mass and the uniform field. In this section lengths are in $l$, momenta in $\hbar/l$ and energies in $\hbar\omega_0$. Add $Q=b\sum_ir_i^4$ with small $b$. Since $Q$ conserves angular momentum, use the rotating mode
\begin{equation}
A_+^\dagger=\frac{A_x^\dagger+iA_y^\dagger}{\sqrt2},\qquad A_x^\dagger=\frac{1}{\sqrt{2N}}\sum_i(x_i-ip_{ix}).
\end{equation}
Provided no other state of the same symmetry is degenerate with $A_+^\dagger|g\rangle$, the first-order shift of the line is
\begin{equation}
\Delta=\langle g|A_+QA_+^\dagger|g\rangle-\langle g|Q|g\rangle .
\end{equation}
Write $QA_+^\dagger=[Q,A_+^\dagger]+A_+^\dagger Q$. Because $\langle g|A_+^\dagger=0$, we have $\langle g|A_+A_+^\dagger=\langle g|(1+A_+^\dagger A_+)=\langle g|$, and the second piece cancels $\langle Q\rangle$. Because $A_+|g\rangle=0$, the first piece becomes a double commutator:
\begin{equation}
\Delta=\langle g|[A_+,[Q,A_+^\dagger]]|g\rangle .
\end{equation}
With $[F,p_x]=i\,\partial_xF$, the inner commutator is
\begin{equation}
[Q,A_+^\dagger]=\frac{b}{2\sqrt N}\sum_i(\partial_{x_i}+i\partial_{y_i})r_i^4 .
\end{equation}
Commuting with $A_+=(A_x-iA_y)/\sqrt2$ applies $(\partial_x-i\partial_y)/(2\sqrt N)$ in the same way. The product of the two derivatives is the Laplacian, and $\nabla^2r^4=16r^2$ in the plane, so
\begin{equation}
\Delta=\frac{b}{4N}\Big\langle\sum_i\nabla_i^2r_i^4\Big\rangle=4b\langle r^2\rangle, \label{wall}
\end{equation}
where $\langle r^2\rangle$ is the mean per electron. The line now measures the size of the electron cloud, and the size depends on both $N$ and the repulsion.

For numbers, let the potential be $U+U^2/U_w$, where $U$ is the parabola and $U_w=200$ meV is the energy at which the added wall equals it. This is a chosen value, not that of a particular device. Since $U=\hbar\omega_0r^2/2$, we have $b=\hbar\omega_0/(4U_w)$, and
\begin{equation}
\hbar\omega_0\Delta=\frac{(\hbar\omega_0)^2}{U_w}\langle r^2\rangle=0.080\ {\rm meV}\times\langle r^2\rangle .
\end{equation}
The computed $\langle r^2\rangle=1.00,\,1.48,\,2.07,\,2.49$ for $N=1$ to $4$ give shifts of $0.080,\,0.118,\,0.165,\,0.199$ meV. For $N=2$ the converged values are $\langle r^2\rangle=1.46$ and a shift of $0.117$ meV; for $N=3$ and $4$ larger bases give about $2.05$ and $2.47$, with shifts of about $0.164$ and $0.198$ meV. Diagonalization with the whole wall puts the strongest line at $4.08,\,4.11,\,4.15$ and $4.19$ meV. The last digit for $N=4$ is not settled, since the basis overestimates the size of the cloud by about one percent. For $N=4$ this line keeps $99.9\%$ of the strength; the remainder has leaked to other states.

Three electrons need a further remark. Their ground state is a doublet, $L=1$ and $L=-1$, and the values above hold for transitions that raise $|L|$. Transitions that lower it lead from both members to states with $L=0$, which are degenerate in the parabola. This is the case excluded in the derivation. The wall mixes these states and splits their line into two, one below and one above the line of the transitions that raise $|L|$. Linearly polarized light sees all three lines, with about half of the strength in the middle one at $4.15$ meV.

The step from $N=1$ to $N=2$ isolates the repulsion. Without it both electrons would sit in the same orbital, and each would have the one-electron transition energy, wall included. The difference between the two diagonalized lines, $4.112-4.077=0.035$ meV, is thus due to the interaction alone. The basis slightly overestimates the size of the pair; the converged difference is $0.034$ meV.

\section{What a non-parabolic band adds}

In the conduction band of GaAs the mass rises with energy. A simple model is $\mathcal E(1+\alpha\mathcal E)=T$ with $T=p^2/2m$. To first order in $\alpha$ this gives $\mathcal E=T-\alpha T^2$. In the present units the correction per electron is $c\,p^4$ with $c=-\alpha\hbar\omega_0/4$.

The derivation of equation (\ref{wall}) carries over, with the position part of $A_+^\dagger$ now doing the work. From $[F(\mathbf p),x]=-i\,\partial F/\partial p_x$ and $[x,F(\mathbf p)]=+i\,\partial F/\partial p_x$, the two commutators again combine to a Laplacian, now in momentum, with factor $(-i)(i)=1$. Hence $\Delta=4c\langle p^2\rangle$, or
\begin{equation}
\hbar\omega_0\Delta=-\alpha(\hbar\omega_0)^2\langle p^2\rangle .
\end{equation}
With the rough value $\alpha=0.6$ eV$^{-1}$ the prefactor is $0.6\times10^{-3}\times16=0.0096$ meV. The shifts for $N=1$ to $4$ are $-0.0096$, $-0.0085$, $-0.0105$ and $-0.0107$ meV. They are not monotonic: from one electron to two, $\langle p^2\rangle$ falls to $0.0085/0.0096\approx0.89$. Without repulsion it would have stayed at $1$, so the fall is due to the interaction. For $N=3$ the value again belongs to transitions that raise $|L|$. For $N=4$ a larger basis moves the shift to about $-0.0108$ meV.

These shifts count the in-plane motion alone. The kinetic energy $T_z$ of the vertical confinement also raises the in-plane mass and moves the line by about $-\alpha T_z\hbar\omega_0$. For a hard-walled layer $20$ nm thick, $T_z\approx14$ meV and this is about $-0.03$ meV; a thinner layer gives more. The model band is isotropic, whereas the real GaAs band is warped, which raises the in-plane mass further and makes this shift larger in magnitude. The shift is the same for every $N$ as long as all electrons stay in the lowest vertical state, and it is taken here to be included in $m$.

Both slopes, $4\langle r^2\rangle$ and $4\langle p^2\rangle$, were tested for $N=1,2,3$ against the change of the diagonalized line under a very small $b$ or $c$. They agreed to within one part in $10^4$.

\section{What a non-uniform field adds}

If the field varies linearly across the dot, the coupling acquires terms quadratic in position. A representative one is
\begin{equation}
\sum_i(x_i+iy_i)^2=NZ^2+\sum_i\zeta_i^2,\qquad Z=X+iY,\quad \zeta_i=s_{ix}+is_{iy},
\end{equation}
where the cross term vanished through $\sum_i\zeta_i=0$. The second term excites relative motion. For $N=2$ it produces a line near $6.1$ meV at half the interaction strength and near $5.0$ meV at full strength, while the centre-of-mass part stays at $2\hbar\omega_0=8$ meV. Without interaction both would lie at $8$ meV.

The direction of the shift follows from first-order perturbation theory. With $\rho=|\mathbf r_1-\mathbf r_2|/(\sqrt2\,l)$, the lowest relative state of angular momentum $M\ge0$ has the radial distribution $2\rho^{2M+1}e^{-\rho^2}/M!$, so
\begin{equation}
\left\langle\frac1\rho\right\rangle_M=\frac{\Gamma(M+\frac12)}{M!},\qquad
\frac{\langle1/\rho\rangle_2}{\langle1/\rho\rangle_0}=\frac{\frac34\sqrt\pi/2}{\sqrt\pi}=\frac38 .
\end{equation}
Repulsion raises the final state, $M=2$, less than the initial one, $M=0$, and the line moves down.

This internal line would reveal the interaction, but the light hardly excites it. The phase of the wave changes by $\sqrt{12.9}\,\omega_0l/c=1.2\times10^{-3}$ over the length $l$, even when the wave travels in the plane of the dot. Apart from numerical factors, the strength relative to the dipole line is the square of this phase, $1.5\times10^{-6}$. That is the precise sense of ``long wavelength''. A nearby metal structure that makes the field vary over a shorter distance would raise this ratio.

\section{Weighing the contributions for a real dot}

In this example the position of the line is set by the confinement, $4$ meV. The assumed wall moves it by $0.08$ to $0.19$ meV, and the in-plane band correction by about $-0.01$ meV, if $m$ already includes the effect of the vertical motion. Field variation leaves it in place and adds other lines, weaker by a factor of the order of a million. The mass, the permittivity and a confinement of a few meV are in the usual range for GaAs dots. The parabola is the least secure assumption, since gates and edges produce a potential that is parabolic near its minimum alone. If it flattens outwards, $b$ is negative and, by equation (\ref{wall}), the first-order shift is downwards.

With this wall, the line moves by $0.11$ meV between one and four electrons, or $2.7\%$ of $\hbar\omega_0$. Reading $N$ from that shift requires $\omega_0$ and $b$ to be known independently, and $\omega_0$ to stay fixed while electrons are added. If a gate voltage changes both $N$ and $\omega_0$, the line follows $\omega_0$ as well.

The area is the more direct counter. Dividing a calibrated integrated cross-section per dot by $45.6$ nm$^2$\,meV gives $N$, provided that the mass, the refractive index and the field at the dot are known. For an ensemble it gives the mean number per dot if the number of dots is known. A spectrum in arbitrary units lacks this calibration, and in the parabolic model it then contains neither $N$ nor the interaction strength. The numerical output lists the values used here.

\section*{Computed results}
\begin{verbatim}
mass 0.067 m_e, permittivity 12.9
confinement quantum 4.000 meV
confinement frequency 0.9672 THz
vacuum wavelength 310.0 um
oscillator length 16.86 nm
Coulomb energy at that length 6.620 meV
interaction ratio lam 1.6550
N=1: L=0, ground energy 4.00 meV
N=1: rms radius 16.9 nm, <r^2>/l^2 1.000
N=1: dipole line 4.000000 meV, strength 1.000000 l^2
N=1: integrated cross-section 45.6 nm^2 meV
N=1: with quartic wall 4.077 meV, share 1.0000
N=1: first-order wall shift 0.080 meV
N=1: band-curvature shift -0.0096 meV
N=2: L=0, ground energy 14.02 meV
N=2: rms radius 20.5 nm, <r^2>/l^2 1.477
N=2: dipole line 4.000000 meV, strength 2.000000 l^2
N=2: integrated cross-section 91.2 nm^2 meV
N=2: with quartic wall 4.112 meV, share 1.0000
N=2: first-order wall shift 0.118 meV
N=2: band-curvature shift -0.0085 meV
N=3: L=1, ground energy 30.38 meV
N=3: rms radius 24.2 nm, <r^2>/l^2 2.066
N=3: dipole line 4.000000 meV, strength 3.000000 l^2
N=3: integrated cross-section 136.8 nm^2 meV
N=3: with quartic wall 4.154 meV, share 0.9999
N=3: first-order wall shift 0.165 meV
N=3: band-curvature shift -0.0105 meV
N=4: L=0, ground energy 50.33 meV
N=4: rms radius 26.6 nm, <r^2>/l^2 2.493
N=4: dipole line 4.000000 meV, strength 4.000000 l^2
N=4: integrated cross-section 182.4 nm^2 meV
N=4: with quartic wall 4.186 meV, share 0.9988
N=4: first-order wall shift 0.199 meV
N=4: band-curvature shift -0.0107 meV
N=4 smaller basis: ground energy 50.64 meV
N=4 smaller basis: wall line 4.185 meV
N=2 triplet above ground 1.82 meV, same dipole line
N=2 internal line at 0.5 lam: 6.06 meV
N=2 internal line at 1.0 lam: 4.98 meV
light phase across l 1.23e-03 rad, squared 1.5e-06
thermal energy at 4.0 K 0.345 meV
energy to add electron 4: 20.0 meV
quartic equals parabola at 200 meV
band non-parabolicity 0.6 per eV
\end{verbatim}
